**Plasmon tail and cusp lengths of an electron-gas pair term**

For \(\Psi=D\exp[-\sum_{i<j}u(r_{ij})]\) in atomic units, the program tests the tail \(u\to A/r\) with \(A=1/\omega_p\), and the cusp lengths \(F^2=A\) (antiparallel spins) and \(F^2=2A\) (parallel spins) in \(u=A(1-e^{-r/F})/r\). Here \(D\) is the determinant part, \(\omega_p=\sqrt{4\pi n}\) the plasmon frequency and \(n\) the density. It asserts that a density-mode oscillator diagonalized on a grid reproduces the zero-point energy, structure factor and \(u_k\). It also asserts that, among the tried strengths, the plasmon value gives the smallest spread of a 2000-particle local energy, computed with six modes and no determinant. Further assertions cover the Fourier tail and contact slope of the bosonic pair term, the small-\(k\) structure factor of the Fermi sphere, the cusp slopes from the radial equation, and both values of \(F\) from a symbolic local energy. For \(n=0.05\) Å\(^{-3}\) the output gives a plasmon energy of 8.30 eV, \(A=1.73\) Å, and \(F=0.958\) Å and 1.355 Å. Over uniformly random positions, the local-energy spread falls from 486 eV without the pair factor to 19 eV with it. These figures are not the spreads of a Monte Carlo run that draws positions from \(|\Psi|^2\); with the pair factor, that spread is far smaller, about 0.3 eV in this six-mode model. The Gaussian estimate of the determinant's effect on the tail is evaluated but not tested.

## Numerical verification

```python
"""Long-range plasmon pair term and cusp conditions in the electron gas.
Result under test (atomic units), Psi = D exp(-sum_{i<j} u(r_ij)):
  u(r) -> A/r, A = 1/omega_p, omega_p = sqrt(4 pi n);
  u = A(1-exp(-r/F))/r has the right cusp for F^2 = A (antiparallel
  spins) and F^2 = 2A (parallel spins).
n: density, k: wave number, rho_k: density mode, N: particle number,
c_k = n u_k: strength of the pair factor exp(-(1/2N) sum_k c_k |rho_k|^2),
S: static structure factor, k_F: Fermi wave number, l: angular momentum.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal

bohr = const.physical_constants["Bohr radius"][0] * 1e10
hartree = const.physical_constants["Hartree energy in eV"][0]

# Model gas
density_A = 0.05                       # electrons per cubic angstrom
n = density_A * bohr**3
r_s = (3 / (4 * np.pi * n))**(1 / 3)
k_F = (3 * np.pi**2 * n)**(1 / 3)
omega_p = np.sqrt(4 * np.pi * n)
A = 1 / omega_p
omega_SI = np.sqrt(density_A * 1e30 * const.e**2
                   / (const.epsilon_0 * const.m_e))
assert abs(const.hbar * omega_SI / const.e / (omega_p * hartree) - 1) < 1e-6

print(f"density n = {density_A:.3f} 1/angstrom^3")
print(f"radius per electron r_s = {r_s*bohr:.4f} angstrom")
print(f"Fermi wave number k_F = {k_F/bohr:.4f} 1/angstrom")
print(f"plasmon energy = {omega_p*hartree:.4f} eV = {omega_p:.5f} hartree")
print(f"A = {A*bohr:.4f} angstrom = {A:.4f} bohr")

# One real plasmon coordinate x = Re(rho_k)/sqrt(N), diagonalized on a grid
k_mode = 0.2 * bohr                    # 0.2 per angstrom
half_width = 8 * np.sqrt(k_mode**2 / (4 * omega_p))
x = np.linspace(-half_width, half_width, 801)
dx = x[1] - x[0]
kin = k_mode**2 / 4 / dx**2
energy, vec = eigh_tridiagonal(2 * kin + 4 * np.pi * n / k_mode**2 * x**2,
                               -kin * np.ones(len(x) - 1),
                               select="i", select_range=(0, 0))
psi = np.abs(vec[:, 0])
S_grid = 2 * np.sum(psi**2 * x**2) / np.sum(psi**2)
mid = len(x) // 2
off = mid + 75
u_k_grid = -np.log(psi[off] / psi[mid]) / x[off]**2 / n
u_k_formula = 4 * np.pi / (omega_p * k_mode**2)
assert abs(energy[0] / (omega_p / 2) - 1) < 1e-3
assert abs(S_grid / (k_mode**2 / (2 * omega_p)) - 1) < 1e-3
assert abs(u_k_grid / u_k_formula - 1) < 1e-3
print(f"grid oscillator: wave number = {k_mode/bohr:.3f} 1/angstrom")
print(f"  ground energy = {energy[0]*hartree:.4f} eV,"
      f" half plasmon energy = {omega_p*hartree/2:.4f} eV")
print(f"  structure factor S = {S_grid:.5f} (dimensionless)")
print(f"  u_k from grid = {u_k_grid*bohr**3:.3f} angstrom^3,"
      f" from formula = {u_k_formula*bohr**3:.3f} angstrom^3")

# Many particles, six modes (+-x, +-y, +-z): local energy at uniformly
# random positions, not positions drawn from |Psi|^2.
# Mode coupling is kept; no determinant. Derivatives by finite differences.
rng = np.random.default_rng(12)
N, samples, step = 2000, 2000, 0.05
volume = N / n
box = volume**(1 / 3)
k = 2 * np.pi / box
lap, grad2, potential = (np.zeros(samples) for _ in range(3))
for s in range(samples):
    pos = rng.random((N, 3)) * box
    wave = np.exp(-1j * k * pos)
    rho = wave.sum(axis=0)
    J0 = -np.abs(rho)**2 / N           # exponent for unit strength c = 1
    Jp = -np.abs(rho - wave + np.exp(-1j * k * (pos + step)))**2 / N
    Jm = -np.abs(rho - wave + np.exp(-1j * k * (pos - step)))**2 / N
    lap[s] = np.sum(Jp - 2 * J0 + Jm) / step**2
    grad2[s] = np.sum((Jp - Jm)**2) / (4 * step**2)
    potential[s] = np.sum(4 * np.pi / k**2 / volume * (np.abs(rho)**2 - N))


def local_energy(c):
    return -0.5 * (c * lap + c**2 * grad2) + potential


scales = [0.0, 0.5, 0.9, 1.0, 1.1, 1.5]
spreads = [np.std(local_energy(f * omega_p / k**2)) for f in scales]
assert scales[int(np.argmin(spreads))] == 1.0
assert spreads[3] < 0.1 * spreads[0]
c_full = (-1 + np.sqrt(1 + 4 * omega_p**2 / k**4)) / 2
self_term = 6 * 2 * np.pi * n / k**2
zero_point = (np.mean(local_energy(c_full)) + self_term) / 6
zp_error = np.std(local_energy(c_full)) / np.sqrt(samples) / 6
# tolerance: sampling error plus the k^2/omega_p correction
assert abs(zero_point / (omega_p / 2) - 1) < 0.10
print(f"many-particle test: N = {N}, configurations = {samples},"
      f" k = {k/bohr:.4f} 1/angstrom")
for f, spread in zip(scales, spreads):
    print(f"  u scaled by {f:.1f}: local-energy spread ="
          f" {spread*hartree:.2f} eV")
print(f"  zero-point energy per mode = {zero_point*hartree:.3f}"
      f" +- {zp_error*hartree:.3f} eV")


# Real-space pair term from the full bosonic root of c^2 + c = omega_p^2/k^4
def k2c(q):
    return 2 * omega_p**2 / (q**2 + np.sqrt(q**4 + 4 * omega_p**2))


def u_boson(r):
    if r == 0:
        total = quad(k2c, 0, 1)[0] + quad(k2c, 1, np.inf)[0]
    else:
        total = quad(lambda q: k2c(q) * np.sinc(q * r / np.pi), 0, 1,
                     limit=200)[0]
        total += quad(lambda q: k2c(q) / (q * r), 1, np.inf,
                      weight="sin", wvar=r, limit=200)[0]
    return total / (2 * np.pi**2 * n)


r_far = 8 / bohr
tail_ratio = u_boson(r_far) * omega_p * r_far
h = 0.05
slope_boson = (4 * u_boson(h) - u_boson(2 * h) - 3 * u_boson(0)) / (2 * h)
assert abs(tail_ratio - 1) < 2e-3
assert abs(slope_boson + 0.5) < 2e-3
print(f"bosonic u at 8 angstrom over A/r = {tail_ratio:.5f} (dimensionless)")
print(f"bosonic u slope at contact = {slope_boson/bohr:.4f} 1/angstrom")

# Determinant structure factor: count particle-hole pairs in a Fermi sphere
radius, shift = 40.5, 4
g = np.arange(-41, 42)
qx, qy, qz = np.meshgrid(g, g, g, indexing="ij")
inside = qx**2 + qy**2 + qz**2 <= radius**2
outside_after = (qx + shift)**2 + qy**2 + qz**2 > radius**2
S0_count = np.sum(inside & outside_after) / np.sum(inside)
S0_linear = 3 * shift / (4 * radius)
assert abs(S0_count / S0_linear - 1) < 0.03   # discrete sphere surface
print(f"determinant S0 at k/k_F = {shift/radius:.4f}: counted"
      f" {S0_count:.5f}, linear law {S0_linear:.5f} (dimensionless)")
for k_A in (0.1, 0.01):
    q = k_A * bohr
    ratio = (4 * k_F / (3 * q)) / (2 * n * 4 * np.pi / (omega_p * q**2))
    print(f"  determinant correction at k = {k_A:.2f} 1/angstrom:"
          f" {ratio:.4f} (relative)")


# Cusps from the radial pair equation; the starting slope is set to zero
def cusp_slope(l, pair_energy):
    def rhs(r, y):
        return [y[1], -2 * (l + 1) / r * y[1] + (1 / r - pair_energy) * y[0]]
    sol = solve_ivp(rhs, (1e-5, 0.02), [1.0, 0.0], method="DOP853",
                    t_eval=[0.01, 0.02], rtol=1e-10, atol=1e-12)
    assert sol.success
    log_slope = sol.y[1] / sol.y[0]
    return 2 * log_slope[0] - log_slope[1]


for l, name in ((0, "antiparallel"), (1, "parallel")):
    found = [cusp_slope(l, e) for e in (0.0, 1.0)]
    assert max(abs(v - 1 / (2 * (l + 1))) for v in found) < 1e-3
    print(f"{name} cusp slope of log pair function ="
          f" {found[0]/bohr:.4f} 1/angstrom")

# F from the 1/r coefficient of the symbolic local energy
r, a, F = sp.symbols("r a F", positive=True)
u_series = sp.series(a * (1 - sp.exp(-r / F)) / r, r, 0, 4).removeO()
F_values, residues = [], []
for l in (0, 1):
    pair = r**l * sp.exp(-u_series)
    lap_pair = (sp.diff(pair, r, 2) + 2 * sp.diff(pair, r) / r
                - l * (l + 1) * pair / r**2)
    scaled = sp.expand(sp.simplify(r * (-lap_pair / pair + 1 / r)))
    residue = sp.simplify(sp.limit(scaled, r, 0))
    roots = sp.solve(sp.Eq(residue, 0), F)
    assert len(roots) == 1
    assert sp.simplify(roots[0]**2 - (l + 1) * a) == 0
    F_values.append(float(roots[0].subs(a, A)))
    residues.append(residue)
F_anti, F_par = F_values
swap_anti = float(residues[0].subs({a: A, F: F_par}))
swap_par = float(residues[1].subs({a: A, F: F_anti}))
assert abs(swap_anti) > 0.1 and abs(swap_par) > 0.1
print(f"F antiparallel = {F_anti*bohr:.4f} angstrom = {F_anti:.4f} bohr")
print(f"F parallel = {F_par*bohr:.4f} angstrom = {F_par:.4f} bohr")
print("1/r coefficient left in local energy if the F values are exchanged:")
print(f"  antiparallel {swap_anti*hartree*bohr:.3f} eV angstrom,"
      f" parallel {swap_par*hartree*bohr:.3f} eV angstrom")


def u_pair(dist, F_len):
    return A / F_len if dist == 0 else -A * np.expm1(-dist / F_len) / dist


print("u (dimensionless): antiparallel, parallel, bare A/r, bosonic")
for r_A in (0.0, 0.5, 1.0, 2.0, 4.0, 8.0):
    d = r_A / bohr
    bare = "infinite" if d == 0 else f"{A/d:.4f}"
    print(f"  r = {r_A:.1f} angstrom: {u_pair(d, F_anti):.4f},"
          f" {u_pair(d, F_par):.4f}, {bare}, {u_boson(d):.4f}")
assert abs(u_pair(r_far, F_par) / u_pair(r_far, F_anti) - 1) < 0.01

print("finished without a failed check")
```

Running it gives:

```
density n = 0.050 1/angstrom^3
radius per electron r_s = 1.6839 angstrom
Fermi wave number k_F = 1.1397 1/angstrom
plasmon energy = 8.3031 eV = 0.30513 hartree
A = 1.7342 angstrom = 3.2772 bohr
grid oscillator: wave number = 0.200 1/angstrom
  ground energy = 4.1515 eV, half plasmon energy = 4.1516 eV
  structure factor S = 0.01835 (dimensionless)
  u_k from grid = 544.846 angstrom^3, from formula = 544.828 angstrom^3
many-particle test: N = 2000, configurations = 2000, k = 0.1837 1/angstrom
  u scaled by 0.0: local-energy spread = 486.03 eV
  u scaled by 0.5: local-energy spread = 357.00 eV
  u scaled by 0.9: local-energy spread = 79.32 eV
  u scaled by 1.0: local-energy spread = 18.99 eV
  u scaled by 1.1: local-energy spread = 119.49 eV
  u scaled by 1.5: local-energy spread = 630.74 eV
  zero-point energy per mode = 4.118 +- 0.042 eV
bosonic u at 8 angstrom over A/r = 0.99999 (dimensionless)
bosonic u slope at contact = -0.9449 1/angstrom
determinant S0 at k/k_F = 0.0988: counted 0.07407, linear law 0.07407 (dimensionless)
  determinant correction at k = 0.10 1/angstrom: 0.0697 (relative)
  determinant correction at k = 0.01 1/angstrom: 0.0070 (relative)
antiparallel cusp slope of log pair function = 0.9449 1/angstrom
parallel cusp slope of log pair function = 0.4724 1/angstrom
F antiparallel = 0.9580 angstrom = 1.8103 bohr
F parallel = 1.3548 angstrom = 2.5602 bohr
1/r coefficient left in local energy if the F values are exchanged:
  antiparallel 7.200 eV angstrom, parallel -14.400 eV angstrom
u (dimensionless): antiparallel, parallel, bare A/r, bosonic
  r = 0.0 angstrom: 1.8103, 1.2801, infinite, 2.0146
  r = 0.5 angstrom: 1.4104, 1.0704, 3.4685, 1.5917
  r = 1.0 angstrom: 1.1236, 0.9053, 1.7342, 1.2617
  r = 2.0 angstrom: 0.7596, 0.6690, 0.8671, 0.8221
  r = 4.0 angstrom: 0.4269, 0.4109, 0.4336, 0.4342
  r = 8.0 angstrom: 0.2167, 0.2162, 0.2168, 0.2168
finished without a failed check
```
